# Why the Pandey Chain Can Lower the Energy of Si(111) 2x1: test program

```python
"""Why the Pandey chain on Si(111) 2x1 can lower the energy.
Result under test: one bond switch per 2x1 cell keeps two dangling bonds but
makes their host atoms nearest neighbours. Their hopping t then exceeds the
hopping t' of the ideal surface enough that the half-filled chain gain,
4 t/pi per atom, beats the ideal-surface gain, at most sqrt(6) t'.
Both hoppings come from small capped clusters, which omit most of the coupling
through the substrate and can make t' several times too small. The dangling-bond
level is assumed to be the same on both surfaces.
Symbols: d bond length, alpha and beta Keating constants, U on-site repulsion.
Lengths in nm and energies in eV unless stated. A and B are the upper and lower
halves of the top double layer; C is the layer below B.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.linalg import sqrtm
from scipy.optimize import least_squares
from pyscf import gto, dft, lib

lib.num_threads(1)
d = 0.235
alpha_si, beta_si = 48.0, 14.0               # N/m, rough values for silicon
to_ev_nm2 = 1e-18 / const.e
alpha, beta = alpha_si * to_ev_nm2, beta_si * to_ev_nm2
r_sih = 0.148
U = 1.0
offset = 0.5
temperature = 300.0
a_surf = d * np.sqrt(8 / 3)
cell = np.array([np.sqrt(3) * a_surf, a_surf, 0.0])


def build_slab(n_layers):
    """Diamond (111) slab, two atoms per layer, and its list of bonds."""
    pos, z = [], 0.0
    for layer in range(n_layers):
        if layer:
            z -= d / 3 if layer % 2 else d
        x0 = ((layer + 1) // 2) * a_surf / np.sqrt(3)
        pos.append([x0 % cell[0], 0.0, z])
        pos.append([(x0 + cell[0] / 2) % cell[0], a_surf / 2, z])
    pos = np.array(pos)
    bonds = []
    for i, j in combinations(range(len(pos)), 2):
        for sx in (-1, 0, 1):
            for sy in (-1, 0, 1):
                r = pos[j] + np.array([sx, sy, 0]) * cell - pos[i]
                if np.linalg.norm(r) < 1.1 * d:
                    bonds.append((i, j, (sx, sy)))
    return pos, bonds


def neighbours(bonds, n_atoms):
    nb = [[] for _ in range(n_atoms)]
    for i, j, s in bonds:
        nb[i].append((j, s))
        nb[j].append((i, (-s[0], -s[1])))
    return nb


def switch_bond(bonds, n_atoms):
    """Replace the bond B1-C1 by A2-C1; return new bonds and A1, A2."""
    nb = neighbours(bonds, n_atoms)[2]
    upper = [x for x in nb if x[0] in (0, 1)]
    names = [x[0] for x in upper]
    a2 = 0 if names.count(0) == 1 else 1
    shift_a = [x[1] for x in upper if x[0] == a2][0]
    c1, shift_c = [x for x in nb if x[0] in (4, 5)][0]
    new = [b for b in bonds if not (b[0] == 2 and b[1] == c1)]
    new.append((c1, a2, (shift_a[0] - shift_c[0], shift_a[1] - shift_c[1])))
    return new, 1 - a2, a2


def ring_sizes(nb, centres):
    """Sizes of the shortest rings through each pair of bonds at an atom."""
    sizes = set()
    for c in centres:
        for start, goal in combinations(nb[c], 2):
            seen, front, steps = {(c, (0, 0)), start}, [start], 0
            while goal not in seen and steps < 9:
                nxt = []
                for atom, s in front:
                    for k, t in nb[atom]:
                        node = (k, (s[0] + t[0], s[1] + t[1]))
                        if node not in seen:
                            seen.add(node)
                            nxt.append(node)
                front, steps = nxt, steps + 1
            sizes.add(steps + 2)
    return sizes


def make_keating(bonds, n_atoms):
    """Function whose squared residuals add up to the Keating energy."""
    i = np.array([b[0] for b in bonds])
    j = np.array([b[1] for b in bonds])
    s = np.array([[b[2][0], b[2][1], 0] for b in bonds], float)
    half = [[] for _ in range(n_atoms)]
    for k, b in enumerate(bonds):
        half[b[0]].append((k, 1))
        half[b[1]].append((k, -1))
    ang = np.array([(p[0], q[0], p[1] * q[1])
                    for h in half for p, q in combinations(h, 2)])

    def residuals(pos, box):
        r = pos[j] + s * box - pos[i]
        stretch = np.sum(r * r, axis=1) - d**2
        dots = ang[:, 2] * np.sum(r[ang[:, 0]] * r[ang[:, 1]], axis=1)
        return np.concatenate([np.sqrt(3 * alpha / 8) / d * stretch,
                               np.sqrt(3 * beta / 8) / d * (dots + d**2 / 3)])
    return residuals


def relax_chain(n_layers):
    pos, old = build_slab(n_layers)
    n = len(pos)
    bonds, a1, a2 = switch_bond(old, n)
    res = make_keating(bonds, n)
    start = pos.copy()                       # starting guess for the search
    start[:4, 0] += 0.29 * a_surf
    start[[a1, 2], 2] = 0.12 * d
    start[[a2, 3], 2] = -0.43 * d
    free = n - 4                             # lowest double layer stays fixed

    def fun(x):
        return res(np.vstack([x.reshape(-1, 3), pos[free:]]), cell)
    sol = least_squares(fun, start[:free].ravel(), max_nfev=300)
    assert sol.success
    final = np.vstack([sol.x.reshape(-1, 3), pos[free:]])
    return final, bonds, a1, 2 * sol.cost


def site_position(pos, site):
    return pos[site[0]] + np.array([site[1][0], site[1][1], 0]) * cell


def cut_cluster(pos, nb, sites):
    """Keep the listed Si sites and cap every other bond with hydrogen."""
    atoms = [("Si", site_position(pos, s)) for s in sites]
    for atom, s in sites:
        here = site_position(pos, (atom, s))
        for k, t in nb[atom]:
            other = (k, (s[0] + t[0], s[1] + t[1]))
            if other not in sites:
                v = site_position(pos, other) - here
                atoms.append(("H", here + r_sih * v / np.linalg.norm(v)))
    return atoms


def planar_pair(twist):
    c, s = 0.5, np.sqrt(3) / 2
    atoms = [("Si", np.zeros(3)), ("Si", np.array([0, 0, d]))]
    for sign in (1, -1):
        atoms.append(("H", r_sih * np.array([sign * s, 0, -c])))
        v = np.array([sign * s * np.cos(twist), sign * s * np.sin(twist), c])
        atoms.append(("H", np.array([0, 0, d]) + r_sih * v))
    return atoms


def hopping(atoms):
    """Level splitting and hopping of the two open-shell orbitals, which are
    centred on the first two atoms (triplet ROKS, PBE/6-31G*)."""
    mol = gto.M(atom=[(x, tuple(10 * p)) for x, p in atoms], unit="Angstrom",
                basis="6-31g*", spin=2, verbose=0)
    mf = dft.ROKS(mol)
    mf.xc, mf.grids.level = "pbe,pbe", 1
    mf.conv_tol, mf.max_cycle = 1e-8, 100
    mf.kernel()
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    open_shell = np.where(np.abs(np.asarray(mf.mo_occ) - 1) < 1e-6)[0]
    assert len(open_shell) == 2
    levels = np.asarray(mf.mo_energy)[open_shell]
    split = abs(levels[1] - levels[0]) * const.value("Hartree energy in eV")
    root_s = np.real(sqrtm(mol.intor("int1e_ovlp")))
    orb = (root_s @ np.asarray(mf.mo_coeff)[:, open_shell[0]])**2
    ao = mol.aoslice_by_atom()
    p = [orb[ao[k, 2]:ao[k, 3]].sum() for k in (0, 1)]
    w = p[0] / sum(p)
    return split, split * np.sqrt(w * (1 - w)), sum(p)


# Bond counting and topology
pos0, bonds0 = build_slab(12)
n_atoms = len(pos0)
nb0 = neighbours(bonds0, n_atoms)
pos1, bonds1, a1, strain_cell = relax_chain(12)
nb1 = neighbours(bonds1, n_atoms)
missing0 = sum(4 - len(nb0[k]) for k in range(8))
missing1 = sum(4 - len(nb1[k]) for k in range(8))
hosts0 = [k for k in range(8) if len(nb0[k]) == 3]
hosts1 = [k for k in range(8) if len(nb1[k]) == 3]
links0 = sum(x[0] == hosts0[1] for x in nb0[hosts0[0]])
links1 = sum(x[0] == hosts1[1] for x in nb1[hosts1[0]])
assert missing0 == missing1 == 2 and len(bonds0) == len(bonds1)
assert links0 == 0 and links1 == 2
rings0, rings1 = ring_sizes(nb0, range(8)), ring_sizes(nb1, range(8))
assert rings0 == {6} and rings1 == {5, 6, 7}

# Elastic prefactors from a strained bulk region
eps = 1e-4
energies = []
for layers in (10, 12):
    p, b = build_slab(layers)
    r = make_keating(b, len(p))(p * (1 + eps), cell * (1 + eps))
    energies.append(np.sum(r**2))
a_cubic = 4 * d / np.sqrt(3)
bulk_num = 2 * (energies[1] - energies[0]) / (9 * eps**2 * a_cubic**3 / 2)
bulk_formula = (3 * alpha + beta) / (3 * a_cubic)
assert abs(bulk_num / bulk_formula - 1) < 2e-3   # remainder is of order eps
strain = strain_cell / 2
strain_thin = relax_chain(8)[3] / 2
assert abs(strain_thin / strain - 1) < 0.05       # finite slab depth

# Geometry of the relaxed chain
lengths = [np.linalg.norm(site_position(pos1, (j, s)) - pos1[i])
           for i, j, s in bonds1]


def orbital_axis(atom):
    v = np.array([site_position(pos1, x) - pos1[atom] for x in nb1[atom]])
    v /= np.linalg.norm(v, axis=1)[:, None]
    axis = np.linalg.solve(v, np.ones(3))
    axis *= np.sign(axis[2]) / np.linalg.norm(axis)
    angle_sum = sum(np.degrees(np.arccos(p @ q)) for p, q in combinations(v, 2))
    return axis, angle_sum


partner = [x for x in nb1[2] if x[0] == a1][0]
bond = site_position(pos1, partner) - pos1[2]
chain_length = np.linalg.norm(bond)
bond /= chain_length
axis_b, sum_b = orbital_axis(2)
axis_a, sum_a = orbital_axis(a1)
pa, pb = [x - (x @ bond) * bond for x in (axis_a, axis_b)]
torsion = np.degrees(np.arccos(pa @ pb / np.linalg.norm(pa) / np.linalg.norm(pb)))

# Hopping from electronic structure of clusters cut from the two surfaces
upper = [x for x in nb0[2] if x[0] in (0, 1)]
ideal_sites = [upper[0], upper[1], (2, (0, 0))]
ideal_distance = np.linalg.norm(site_position(pos0, upper[0])
                                - site_position(pos0, upper[1]))
split_i, t_ideal, weight_i = hopping(cut_cluster(pos0, nb0, ideal_sites))
split_c, t_chain, weight_c = hopping(cut_cluster(pos1, nb1, [(2, (0, 0)), partner]))
split_p, t_planar, _ = hopping(planar_pair(0.0))
split_t, t_twist, _ = hopping(planar_pair(np.pi / 2))
assert split_t < 0.05 * split_p
threshold = np.pi * np.sqrt(6) / 4
assert t_chain / t_ideal > threshold

# Band energies: explicit lattices against the band formulas
n_ring = 402
ring = np.zeros((n_ring, n_ring))
for k in range(n_ring):
    ring[k, (k + 1) % n_ring] = ring[(k + 1) % n_ring, k] = -1
chain_coeff = -2 * np.linalg.eigvalsh(ring)[:n_ring // 2].sum() / n_ring
assert abs(chain_coeff - 4 / np.pi) < 1e-4
side = 30
tri = np.zeros((side**2, side**2))
for x in range(side):
    for y in range(side):
        for dx, dy in ((1, 0), (0, 1), (1, -1)):
            p, q = x * side + y, ((x + dx) % side) * side + (y + dy) % side
            tri[p, q] = tri[q, p] = -1
tri_real = -2 * np.linalg.eigvalsh(tri)[:side**2 // 2].sum() / side**2
k = 2 * np.pi * (np.arange(600) + 0.5) / 600
k1, k2 = np.meshgrid(k, k)
band = np.sort(-2 * (np.cos(k1) + np.cos(k2) + np.cos(k1 - k2)).ravel())
tri_coeff = -2 * band[:band.size // 2].sum() / band.size
assert abs(tri_real - tri_coeff) < 0.01           # finite lattice
assert tri_coeff < np.sqrt(6)

# Repulsion: exact six-site Hubbard ring at half filling
states = [sum(1 << m for m in c) for c in combinations(range(6), 3)]
index = {s: m for m, s in enumerate(states)}
hop = np.zeros((20, 20))
for s in states:
    for m in range(6):
        for p, q in ((m, (m + 1) % 6), ((m + 1) % 6, m)):
            if s >> p & 1 and not s >> q & 1:
                between = sum(s >> b & 1 for b in range(min(p, q) + 1, max(p, q)))
                hop[index[s ^ (1 << p) ^ (1 << q)], index[s]] -= (-1)**between
double = np.array([bin(u & v).count("1") for u in states for v in states])
kinetic = t_chain * (np.kron(hop, np.eye(20)) + np.kron(np.eye(20), hop))
ring_free = np.linalg.eigvalsh(kinetic)[0] / 6
ring_u = np.linalg.eigvalsh(kinetic + U * np.diag(double))[0] / 6
assert abs(ring_free + 8 * t_chain / 6) < 1e-9
assert ring_free < ring_u < ring_free + U / 4

# Site offset and temperature
kk = 2 * np.pi * (np.arange(200000) + 0.5) / 200000
e_k = 2 * t_chain * np.cos(kk)
alternating = t_chain * ring + np.diag(offset / 2 * (-1.0)**np.arange(n_ring))
e_offset = 2 * np.linalg.eigvalsh(alternating)[:n_ring // 2].sum() / n_ring
assert abs(e_offset + np.mean(np.sqrt(offset**2 / 4 + e_k**2))) < 1e-3
kT = const.k * temperature / const.e
thermal = np.mean(2 * e_k / (np.exp(e_k / kT) + 1)) + np.mean(np.abs(e_k))
assert abs(thermal / (np.pi * kT**2 / (6 * t_chain)) - 1) < 0.05

gain_chain = 4 * t_chain / np.pi
gain_ideal = tri_coeff * t_ideal
extra = gain_chain - gain_ideal
conservative = gain_chain - U / 4 - np.sqrt(6) * t_ideal

print(f"input bond length: {d:.3f} nm")
print(f"input Keating alpha, beta: {alpha_si:.0f}, {beta_si:.0f} N/m")
print(f"input Si-H cap length: {r_sih:.3f} nm")
print(f"input on-site repulsion U: {U:.2f} eV")
print(f"2x1 cell sides: {cell[0]:.4f} x {cell[1]:.4f} nm")
print(f"dangling bonds per cell, ideal and chain: {missing0}, {missing1}")
print(f"bonds between host atoms per cell, ideal and chain: {links0}, {links1}")
print(f"ring sizes, ideal: {sorted(rings0)}; chain: {sorted(rings1)}")
print(f"host separation, ideal surface: {ideal_distance:.4f} nm")
print(f"host separation, relaxed chain: {chain_length:.4f} nm")
print(f"relaxed bond range: {min(lengths):.4f} to {max(lengths):.4f} nm")
print(f"bond-angle sums at chain atoms A1, B1: {sum_a:.1f}, {sum_b:.1f} deg")
print(f"torsion between neighbouring orbital axes: {torsion:.1f} deg")
print(f"heights of chain atoms A1, B1: {pos1[a1, 2]:.4f}, {pos1[2, 2]:.4f} nm")
print(f"Keating bulk modulus: {bulk_num * const.e * 1e27 / 1e9:.1f} GPa")
print(f"ideal cluster level splitting: {split_i:.4f} eV")
print(f"ideal cluster hopping t': {t_ideal:.4f} eV")
print(f"chain cluster level splitting: {split_c:.4f} eV")
print(f"chain hopping t: {t_chain:.4f} eV")
print(f"orbital weight on host atoms, ideal, chain: {weight_i:.3f}, {weight_c:.3f}")
print(f"planar Si2H4 hopping: {t_planar:.4f} eV")
print(f"planar Si2H4 splitting at 0 and 90 deg: {split_p:.4f}, {split_t:.5f} eV")
print(f"hopping ratio t/t': {t_chain / t_ideal:.2f}")
print(f"sufficient ratio pi sqrt(6)/4: {threshold:.4f}")
print(f"chain gain coefficient, 402-site ring: {chain_coeff:.5f}")
print(f"chain gain coefficient 4/pi: {4 / np.pi:.5f}")
print(f"triangular coefficient, 900 sites and k mesh: {tri_real:.4f}, {tri_coeff:.4f}")
print(f"triangular upper bound sqrt(6): {np.sqrt(6):.4f}")
print(f"chain band gain: {gain_chain:.4f} eV per surface atom")
print(f"ideal band gain: {gain_ideal:.4f} eV per surface atom")
print(f"extra band gain of chain: {extra:.4f} eV per surface atom")
print(f"Keating strain, 12 layers: {strain:.4f} eV per surface atom")
print(f"Keating strain, 8 layers: {strain_thin:.4f} eV per surface atom")
print(f"extra band gain minus strain: {extra - strain:.4f} eV per surface atom")
print(f"conservative extra gain with U: {conservative:.4f} eV per surface atom")
print(f"conservative gain minus strain: {conservative - strain:.4f} eV per surface atom")
print(f"six-site ring energy, U=0: {ring_free:.4f} eV per atom")
print(f"six-site ring energy, with U: {ring_u:.4f} eV per atom")
print(f"upper bound for that ring: {ring_free + U / 4:.4f} eV per atom")
print(f"input buckling site offset: {offset:.2f} eV")
print(f"one-electron gain from offset: {-e_offset - gain_chain:.4f} eV per atom")
print(f"thermal energy kT at {temperature:.0f} K: {kT:.5f} eV")
print(f"thermal rise of chain band energy: {1000 * thermal:.3f} meV per atom")
print("checks complete")
```

Running it gives:

```
input bond length: 0.235 nm
input Keating alpha, beta: 48, 14 N/m
input Si-H cap length: 0.148 nm
input on-site repulsion U: 1.00 eV
2x1 cell sides: 0.6647 x 0.3838 nm
dangling bonds per cell, ideal and chain: 2, 2
bonds between host atoms per cell, ideal and chain: 0, 2
ring sizes, ideal: [6]; chain: [5, 6, 7]
host separation, ideal surface: 0.3838 nm
host separation, relaxed chain: 0.2355 nm
relaxed bond range: 0.2290 to 0.2403 nm
bond-angle sums at chain atoms A1, B1: 344.4, 345.9 deg
torsion between neighbouring orbital axes: 38.0 deg
heights of chain atoms A1, B1: 0.0464, 0.0439 nm
Keating bulk modulus: 97.1 GPa
ideal cluster level splitting: 0.0373 eV
ideal cluster hopping t': 0.0186 eV
chain cluster level splitting: 1.0950 eV
chain hopping t: 0.5472 eV
orbital weight on host atoms, ideal, chain: 0.866, 0.990
planar Si2H4 hopping: 1.1408 eV
planar Si2H4 splitting at 0 and 90 deg: 2.2816, 0.00000 eV
hopping ratio t/t': 29.37
sufficient ratio pi sqrt(6)/4: 1.9238
chain gain coefficient, 402-site ring: 1.27325
chain gain coefficient 4/pi: 1.27324
triangular coefficient, 900 sites and k mesh: 1.9778, 1.9766
triangular upper bound sqrt(6): 2.4495
chain band gain: 0.6967 eV per surface atom
ideal band gain: 0.0368 eV per surface atom
extra band gain of chain: 0.6599 eV per surface atom
Keating strain, 12 layers: 0.5288 eV per surface atom
Keating strain, 8 layers: 0.5301 eV per surface atom
extra band gain minus strain: 0.1311 eV per surface atom
conservative extra gain with U: 0.4010 eV per surface atom
conservative gain minus strain: -0.1278 eV per surface atom
six-site ring energy, U=0: -0.7296 eV per atom
six-site ring energy, with U: -0.5107 eV per atom
upper bound for that ring: -0.4796 eV per atom
input buckling site offset: 0.50 eV
one-electron gain from offset: 0.0609 eV per atom
thermal energy kT at 300 K: 0.02585 eV
thermal rise of chain band energy: 0.641 meV per atom
checks complete
```
